# Weibull Slope of Oxide Breakdown from Area Scaling Alone

## Problem

Two sets of square capacitors are made with the same thin SiO₂ layer on silicon and are stressed at the same voltage and temperature until they break down.

- Set 1: area $A_1=10^{-6}$ cm², characteristic lifetime $\eta_1=20000$ s.
- Set 2: area $A_2=10^{-4}$ cm², characteristic lifetime $\eta_2=1000$ s.

The characteristic lifetime is the time by which a fraction $1-1/e$, or 63.2 %, of a set has failed. The lifetimes follow a Weibull law: the fraction surviving at time $t$ is $S=\exp[-(t/\eta)^\beta]$, with one slope $\beta$ for both sets.

(a) Find $\beta$ without using the spread of lifetimes within either set.

(b) Predict the characteristic lifetime of a third set with area $10^{-5}$ cm².

(c) Each set has 50 devices. How uncertain is $\beta$ through sampling alone?

(d) Which neglected effects could shift $\beta$ noticeably?

## Hints

1. Divide a large capacitor into small ones. What must be true of every piece if the whole is to survive?
2. The quantity $-\ln S$ has the same value for both sets, each taken at its own characteristic lifetime.
3. For (c), write $(t/\eta)^\beta=X$. What is the distribution of $X$?
4. For (d), ask how each effect changes the ratio of lifetimes or the ratio of areas.

## Full solution

### (a) The slope

Assume that breakdown sites arise independently and with the same probability everywhere on the oxide, and that one site destroys the device. A capacitor of area $A+A'$ then survives only if both parts survive, and independent probabilities multiply:

$$S(t;A+A')=S(t;A)\,S(t;A').$$

Taking logarithms shows that $-\ln S$ is additive in area. It also cannot decrease as area is added, so it is proportional to area:

$$S(t;A)=e^{-A H(t)}.$$

Here $H(t)$ is the mean number of breakdown sites per unit area generated by time $t$. At the characteristic lifetime $S=1/e$, so

$$A_1H(\eta_1)=1,\qquad A_2H(\eta_2)=1,\qquad \frac{H(\eta_1)}{H(\eta_2)}=\frac{A_2}{A_1}.$$

The Weibull law now enters. Comparing $AH(t)$ with $(t/\eta)^\beta$ gives $H(t)=Ct^\beta$, where $C$ belongs to the oxide and the stress, not to the area. Hence

$$\left(\frac{\eta_1}{\eta_2}\right)^{\beta}=\frac{A_2}{A_1},\qquad
\beta=\frac{\ln(A_2/A_1)}{\ln(\eta_1/\eta_2)}.$$

With the data,

$$\beta=\frac{\ln 100}{\ln 20}=\frac{4.6052}{2.9957}=1.537.$$

Both logarithms are positive because the larger devices fail sooner. Had they lasted longer, $\beta$ would have come out negative, and the assumptions would have been refuted.

The size of the lifetime ratio has a direct meaning. The failure rate of a surviving device is $A\,dH/dt\propto t^{\beta-1}$. A lifetime ratio of 100, equal to the area ratio, would give $\beta=1$ and a constant failure rate. The observed ratio is smaller, so $\beta>1$ and the failure rate rises with time: the oxide wears out. As the ratio approaches 1, $\beta$ grows without limit and all devices fail at nearly the same time.

The spread has not been used, since each $\eta$ is a single point of its distribution. Any other common quantile has the same ratio. The time $t_p$ by which a fraction $p$ has failed is

$$t_p=\eta\,[-\ln(1-p)]^{1/\beta},$$

and the bracket cancels in the ratio of the two sets. The medians, for instance, are 15757 s and 787.9 s, again a ratio of 20. Measured quantiles are not equally precise, however: with 50 devices per set, an early one such as the 10 % point gives a much less certain slope than the 63.2 % point.

The result depends on sites being spread over the area. If they arose only along the edges of the squares, the perimeter ratio 10 would replace 100, and the same lifetimes would give half the slope, 0.77. Devices of equal area but different perimeter can distinguish the two cases.

### (b) The third set

Solving the scaling law for the lifetime gives $\eta\propto A^{-1/\beta}$, with $1/\beta=0.6505$. The new area is the geometric mean of the other two, $A_3=\sqrt{A_1A_2}$. A power law turns a geometric mean of areas into a geometric mean of lifetimes:

$$\eta_3=\sqrt{\eta_1\eta_2}=\sqrt{20000\times1000}\ \text{s}=4472\ \text{s}.$$

This prediction can fail, whereas two areas alone always yield some value of $\beta$.

### (c) The sampling error

Let $X=(t/\eta)^\beta$. The probability that $X$ exceeds $x$ is $e^{-x}$, so $X$ is exponentially distributed with mean 1, and

$$\ln t=\ln\eta+\frac{1}{\beta}\ln X.$$

The mean of $\ln X$ is a fixed number, the same for both sets. It cancels when the mean log lifetimes are subtracted, so their difference estimates $\ln R$, where $R=\eta_1/\eta_2$.

The variance of $\ln X$ follows from

$$\langle e^{s\ln X}\rangle=\int_0^\infty x^s e^{-x}\,dx=\Gamma(1+s),\qquad
\ln\Gamma(1+s)=-\gamma s+\frac{\pi^2}{12}s^2+\dots,$$

where $\gamma$ is Euler's constant. In the logarithm of such an average, the coefficient of $s$ is the mean and that of $s^2$ is half the variance. The variance of $\ln X$ is therefore $\pi^2/6$, and the standard deviation of $\ln t$ is

$$\frac{\pi}{\beta\sqrt6}=0.834.$$

A mean over $n$ devices has this standard deviation divided by $\sqrt n$. The variances of two independent means add, so

$$\sigma_{\ln R}=\frac{\pi}{\beta\sqrt6}\sqrt{\frac2n}=0.834\sqrt{\frac{2}{50}}=0.167.$$

Since $\beta=\ln(A_2/A_1)/\ln R$, a small error in $\ln R$ gives $\delta\beta=-\beta\,\delta(\ln R)/\ln R$. To leading order,

$$\sigma_\beta=\beta\,\frac{\sigma_{\ln R}}{\ln R}=1.537\times\frac{0.167}{2.996}=0.086.$$

The estimate from mean log lifetimes is thus $\beta=1.54\pm0.09$, one standard deviation. Other estimators have other errors: if the two characteristic lifetimes are first fitted by maximum likelihood with a common Weibull slope, which also uses the spread within the sets, the quotient of logarithms formed from them has an error of about 0.067. For the estimate from mean log lifetimes, 20000 simulated experiments with 50 devices per set gave a standard deviation of 0.086; terms beyond leading order raise the converged value by about 1 %, to 0.087. Both errors are predicted from the Weibull law, not from a measured spread.

Because $\beta\ln R=\ln(A_2/A_1)$, the relative error can be written

$$\frac{\sigma_\beta}{\beta}=\frac{\pi}{\sqrt6}\,\frac{\sqrt{2/n}}{\ln(A_2/A_1)}.$$

It is 5.6 % here. With an area ratio of 10 and the same $n$, the logarithm is halved and this leading-order estimate of the relative error doubles.

### (d) Neglected effects

Each shift below is the slope after correction minus 1.537, with the observed lifetimes held fixed.

**Series resistance.** Tunnelling current through the oxide lowers the voltage across it. Take an oxide thickness $d=2.5$ nm, an oxide voltage $V=3.0$ V, a barrier $\phi=3.1$ eV and an oxide electron mass $m=0.42\,m_e$. In the WKB approximation, an electron at the Fermi level has transmission $e^{-G}$, with

$$G=2\int_0^d\frac{\sqrt{2m(\phi-qVx/d)}}{\hbar}\,dx
=\frac{4\sqrt{2m}\,d}{3\hbar qV}\left[\phi^{3/2}-(\phi-qV)^{3/2}\right]=20.0.$$

For energy $E$ above the Fermi level, $\phi$ is replaced by $\phi-E$, and a negative final bracket $(\phi-E-qV)$ by zero, since the barrier then ends inside the oxide. Summing a free-electron emitter over transverse motion and spin, with the transmission taken to depend only on the energy $E$ of motion normal to the oxide, gives the current density

$$J=\frac{q m_e kT}{2\pi^2\hbar^3}\int e^{-G(E)}\ln\!\left(1+e^{-E/kT}\right)dE.$$

At $T=398$ K this is 0.73 A/cm². The large device carries $7.3\times10^{-5}$ A, which loses 7.3 mV in a series resistance of 100 Ω. If lifetime varies as (gate voltage)$^{-40}$, a loss of 7.3 mV from 3.5 V lengthens it by a fraction of about $40\times0.0073/3.5=0.083$. The small device loses a hundredth as much voltage. Correction shortens $\eta_2$, raises $R$ and shifts $\beta$ by $-0.041$. The simplification made in $J$ is exact only when emitter and oxide masses are equal. Conserving transverse momentum with $m=0.42\,m_e$ replaces $m_e$ in the prefactor by $m$, which gives 0.31 A/cm² and a shift of $-0.018$. The value 0.73 A/cm² is kept below as the model input.

**Thickness.** Let the large set be 0.01 nm thicker on average. At fixed oxide voltage and fixed charge to breakdown, lifetime varies as $1/J$, and the shift is $-0.044$. Any change of the charge to breakdown with thickness is left out.

**Temperature.** Let the large set be 1 K cooler, with an activation energy of 0.60 eV. The change in log lifetime is about $0.60\ \text{eV}\times(1\ \text{K})/(kT^2)=0.044$, and the shift is $-0.022$.

**Edge loss.** If 0.10 µm is inactive at each edge, squares of side 10 and 100 µm have an active area ratio $(99.8/9.8)^2=103.7$. The shift is $+0.012$.

**Extrinsic defects.** Suppose there are $D=10$ per cm², each fatal at once. Then $A[D+H(\eta)]=1$, so $AH(\eta)=1-AD$. The correction $AD$ is at most 0.001, and the shift is $+0.0003$. This holds for characteristic lifetimes. The mean log lifetime used in (c) has no finite value if even one device fails at once, so such devices must be left out there.

With these inputs, none of the shifts alone reaches the sampling error of 0.086, though a tunnelling current about 2.1 times larger would bring the resistance shift to that size. The first three, with the signs chosen here, add to about $-0.11$ ($-0.10$ when corrected together), which exceeds the sampling error. Testing more devices would not remove them. Reversing the thickness or temperature offset reverses the sign of its shift.

These parameters are round values, roughly typical of accelerated tests on thin thermal SiO₂, for which slopes of roughly 1 to 2 are usual at 2 to 3 nm. The oxide field, 12 MV/cm, is far above normal operating fields. Real devices break the assumption of identical stress: by the estimates above, resistance, thickness and temperature each move $\beta$ by 0.02 to 0.04. The resistance estimate is the least secure. The current model omits image-force rounding of the barrier, quantization in the silicon and the prefactor of the WKB transmission, and its free-electron emitter has filled states far below the Fermi level that silicon lacks. Such approximations can change the current severalfold, and the shift grows roughly in proportion to the current while it is small. The inputs matter as much: an oxide mass of 0.35 or 0.50 in place of 0.42 gives 5.0 or 0.10 A/cm² and a shift of about $-0.25$ or $-0.006$, and a barrier of 2.9 eV gives 3.3 A/cm² and about $-0.17$, while the thickness shift stays between $-0.040$ and $-0.047$. The resistance shift could therefore exceed the sampling error.

## Variation 1: a site rate that differs between devices

*Let the site rate in each device be multiplied by a random factor $g$, constant over that device, with a gamma distribution of mean 1 and shape $c=5$. What happens to the two ways of finding the slope?*

With $x=AH(t)$, averaging $e^{-gx}$ over the gamma distribution gives

$$S=\int_0^\infty\frac{c^c g^{c-1}e^{-cg}}{\Gamma(c)}e^{-gx}\,dg=\left(1+\frac{x}{c}\right)^{-c}.$$

Setting $S=1/e$ gives $x=c(e^{1/c}-1)=1.107$. If both sets have the same distribution of $g$, this number cancels: the lifetime ratio stays 20, and area scaling still returns 1.537.

The slope read within one set is the derivative of $\ln(-\ln S)=\ln[c\ln(1+x/c)]$ with respect to $\ln t$. Since $dx/d\ln t=\beta x$,

$$\beta_{\text{within}}=\frac{\beta x}{(1+x/c)\,c\ln(1+x/c)}.$$

At $S=1/e$, $c\ln(1+x/c)=1$ and $1+x/c=e^{1/c}$, so

$$\beta_{\text{within}}=\beta c\left(1-e^{-1/c}\right)=1.537\times0.906=1.393.$$

This is the slope at the 63.2 % point. It is steeper at earlier failures and flatter at later ones, so a Weibull line fitted to a whole set can give a somewhat different value. The extra spread lowers the slope within a set but leaves area scaling untouched. As $c\to\infty$ the variation vanishes and the two slopes agree.

The protection is lost if the variation averages out inside the large devices. Then $A_1H(\eta_1)=1.107$ but $A_2H(\eta_2)=1$, so $\beta=\ln(110.7)/\ln20=1.571$, a shift of $+0.034$.

## Variation 2: a law that is not Weibull

*What does the quotient of logarithms measure if $H(t)$ is not a power law?*

The relation $H(\eta_1)/H(\eta_2)=A_2/A_1$ did not use the Weibull law. Taking its logarithm and writing the difference as an integral gives

$$\frac{\ln(A_2/A_1)}{\ln(\eta_1/\eta_2)}=\frac{1}{\ln(\eta_1/\eta_2)}\int_{\ln\eta_2}^{\ln\eta_1}\frac{d\ln H}{d\ln t}\,d\ln t.$$

The quotient is the local slope of $H$ averaged over log time between the two lifetimes.

As an example, take $H=t+t^3$ in dimensionless units, with areas 1, 10 and 100. Solving $A(t+t^3)=1$ gives lifetimes 0.682, 0.0990 and 0.0100. The outer pair gives a quotient of 1.09, and direct integration of the local slope $(1+3t^2)/(1+t^2)$ gives the same value. The middle lifetime is 19.9 % above the geometric mean of the outer two, so a third area exposes the departure.

Seeing it takes enough devices. In the main example, the error of $\ln\eta_3-\tfrac12(\ln\eta_1+\ln\eta_2)$ with 50 devices in each of three sets is

$$0.834\sqrt{\frac{1+\frac14+\frac14}{50}}=0.14.$$

A 19.9 % departure is 0.18 in the logarithm, only about 1.3 standard deviations at this scatter. For the law $H=t+t^3$ itself the lifetimes scatter more: the same combination of mean log lifetimes departs from zero by about 0.15 with an error of 0.21, or 0.7 standard deviations. Agreement at that level would be weak evidence for the Weibull law. More digits of the main results are in the numerical output below.

## Values computed for the example and the checks

```
small area: 1e-06 cm2
large area: 1e-04 cm2
life, small set: 20000 s
life, large set: 1000 s
area ratio: 100.0
life ratio: 20.0
ln(area ratio): 4.6052
ln(life ratio): 2.9957
Weibull slope: 1.5372
inverse slope (area exponent): 0.6505
middle area: 1e-05 cm2
predicted life at middle area: 4472 s
simulated slope (true 1.54): 1.542
non-Weibull law t+t^3, quotient: 1.0905
non-Weibull law, mean log slope: 1.0905
non-Weibull middle-life misfit: 19.9 %
mean life, small set: 18004 s
mean life, large set: 900.2 s
median life, small set: 15757 s
median life, large set: 787.9 s
devices per set: 50
standard deviation of ln(life): 0.8343
sampling error of ln(life ratio): 0.1669
sampling error of slope: 0.0856
same, simulated experiments: 0.0856
cluster shape: 5.0
life ratio with equal clustering: 20.0000
within-set slope with clustering: 1.3933
sites at 63.2 %, clustered: 1.1070
slope shift, small set clustered: +0.0339
oxide thickness: 2.50 nm
gate voltage: 3.50 V
oxide voltage: 3.00 V
oxide field: 12.0 MV/cm
barrier: 3.10 eV
oxide mass: 0.42 electron masses
temperature: 398.15 K
WKB exponent at Fermi level: 20.02
tunnel current density: 0.73 A/cm2
series resistance: 100 ohm
voltage loss, large device: 7.28 mV
voltage acceleration exponent: 40
slope shift, series resistance: -0.0412
thickness offset: 0.010 nm
slope shift, thickness: -0.0438
activation energy: 0.60 eV
temperature offset: 1.0 K
slope shift, temperature: -0.0223
edge loss per side: 0.10 um
active area ratio: 103.71
slope shift, edge loss: +0.0122
extrinsic defect density: 10 per cm2
slope shift, extrinsic defects: +0.00033
```
